Composition, relaxation and bowing error of a SiGe film on silicon

**Question**

A uniform, undoped, random-alloy Si(1−x)Ge(x) film lies on a thick Si(001) wafer. Its top surface is free. Diffraction gives two lattice constants of the film at room temperature:

a∥ = 0.5468 nm in the plane (the mean over two perpendicular directions),
a⊥ = 0.5513 nm along the surface normal.

The lattice constant of the unstrained alloy is

a₀(x) = a_Si + Δ x − b x(1−x), Δ = a_Ge − a_Si,

with a_Si = 0.5431 nm, a_Ge = 0.5658 nm and bowing parameter b = 0.0027 nm, so that Δ = 0.0227 nm. The stiffnesses vary linearly with x between C₁₁ = 165.8 GPa, C₁₂ = 63.9 GPa for Si and C₁₁ = 128.5 GPa, C₁₂ = 48.3 GPa for Ge. All these material values are rough typical ones.

The relaxation degree is defined as

R = (a∥ − a_Si)/(a₀ − a_Si).

It is 0 for a coherent film, whose in-plane constant is that of silicon, and 1 for a fully relaxed film. Strains are measured from the unstrained alloy, not from silicon. Linear elasticity holds.

**(a) Find the unstrained lattice constant of the film in terms of a∥, a⊥ and the stiffnesses.**

*Answer.* Let x and y lie along the cubic axes in the plane, and z along the normal. For a cubic crystal, Hooke's law gives

σ_zz = C₁₁ e_zz + C₁₂ (e_xx + e_yy).

No force acts on the free surface, so σ_zz = 0. With the mean in-plane strain e∥ = (e_xx + e_yy)/2 and e⊥ = e_zz,

e⊥ = −D e∥, D = 2C₁₂/C₁₁.

A film compressed in its plane therefore expands along the normal. The sum e_xx + e_yy does not change when the in-plane axes are rotated, so any two perpendicular directions give the correct mean, even if the film has relaxed unequally along them.

Now insert e∥ = (a∥ − a₀)/a₀ and e⊥ = (a⊥ − a₀)/a₀. The common factor 1/a₀ cancels:

a⊥ − a₀ = −D (a∥ − a₀)
a⊥ + D a∥ = (1 + D) a₀.

Hence a₀ = A, where

A = (a⊥ + D a∥)/(1 + D) = a∥ + (a⊥ − a∥)/(1 + D).

This is a weighted mean of the two measured constants. Two limits check it. For a relaxed film a∥ = a⊥, and A equals both. For a coherent film a∥ = a_Si, and A − a_Si = (a⊥ − a_Si)/(1 + D): the normal constant exceeds that of silicon by 1 + D times the excess of the unstrained alloy.

**(b) D depends on the unknown x. Show that the data nevertheless fix one composition between 0 and 1.**

*Answer.* The condition is G(x) = a₀(x) − A(x) = 0. Its slope is a₀′ − A′, with

a₀′ = Δ − b(1 − 2x)
A′ = D′ (a∥ − a⊥)/(1 + D)².

The second line follows from differentiating A = a∥ + (a⊥ − a∥)/(1 + D). For the slope of D, the quotient rule gives

D′ = 2 (C₁₂′ C₁₁ − C₁₂ C₁₁′)/C₁₁².

Because both stiffnesses are linear in x, the bracket is constant. With C₁₁′ = −37.3 GPa and C₁₂′ = −15.6 GPa it is −15.6 × 165.8 + 63.9 × 37.3 = −203 GPa². So D′ is negative, and its size is largest where C₁₁ is smallest, at x = 1:

|D′| ≤ 2 × 203/128.5² < 0.025.

D itself falls from 0.7708 to 0.7518, so (1 + D)² > 3.06. Since a⊥ − a∥ = 0.0045 nm,

0 < A′ < 0.025 × 0.0045/3.06 < 4 × 10⁻⁵ nm.

In contrast, a₀′ is at least Δ − b = 0.0200 nm. Thus G rises throughout the interval and can vanish at most once. At x = 0, G = 0.5431 − 0.5493 < 0. At x = 1, A lies between the two measured constants and cannot exceed 0.5513 nm, so G > 0. There is therefore one root.

**(c) Calculate x and R.**

*Answer.* For a fixed value of A the condition a₀(x) = A reads

b x² + (Δ − b) x − (A − a_Si) = 0.

The positive root is

x = {−(Δ − b) + √[(Δ − b)² + 4b(A − a_Si)]}/(2b).

Multiply numerator and denominator by (Δ − b) + √[…]. The numerator becomes 4b(A − a_Si), and 2b cancels:

x = 2(A − a_Si)/{(Δ − b) + √[(Δ − b)² + 4b(A − a_Si)]}.

For small b this form avoids the subtraction of nearly equal numbers in the first numerator, and it remains valid for b = 0.

Start with D of silicon:

A = 0.5468 + 0.0045/1.7708 = 0.549341 nm
A − a_Si = 0.006241 nm
√[0.0200² + 4 × 0.0027 × 0.006241] = 0.02162 nm
x = 2 × 0.006241/(0.0200 + 0.02162) = 0.2999.

Recalculate D at this x and repeat. The first three rounds give 0.2999173, 0.3002335 and 0.3002338. The fast convergence follows from a₀(xₙ₊₁) = A(xₙ). Subtracting the same equation at the root and expanding to first order gives

xₙ₊₁ − x ≈ (A′/a₀′)(xₙ − x),

and here A′/a₀′ = 2.45 × 10⁻⁵/0.02162 = 1.1 × 10⁻³.

At the root D = 0.76605, and

a₀ = 0.5468 + 0.0045/1.76605 = 0.549348 nm
x = 0.300
R = (0.5468 − 0.5431)/(0.549348 − 0.5431) = 0.0037/0.006248 = 0.592.

The strains are e∥ = −0.46 % and e⊥ = +0.36 %. Relaxation has removed about 59 % of the in-plane strain that a coherent film of this composition would have. The film is still compressed in the plane.

As an independent test, the full cubic elastic energy was minimized over all out-of-plane strain components, and x and R were adjusted until the resulting film had the two measured constants. This gave x = 0.30023 and R = 0.59218, the same values as the formulas.

**(d) An analyst uses the same data but sets b = 0. Derive the error in composition, evaluate it, and find where it is largest.**

*Answer.* Call the analyst's result x_L. The two conditions are

a_Si + Δ x_L = A(x_L)
a_Si + Δ x − b x(1−x) = A(x).

Subtract the second from the first:

Δ(x_L − x) + b x(1−x) = A(x_L) − A(x) ≈ A′ (x_L − x).

Collecting the terms in x_L − x,

x_L − x ≈ −b x(1−x)/(Δ − A′) ≈ −b x(1−x)/Δ.

The last step uses A′ ≪ Δ. The sign has a simple origin. The real alloy has a smaller lattice constant than the straight line between Si and Ge predicts, so the straight line assigns too little germanium to a given lattice constant.

For the film,

x_L − x ≈ −0.0027 × 0.3002 × 0.6998/0.0227 = −0.0250.

The full solution with b = 0 is x_L = 0.2752, also an error of −0.0250. Relative to the true composition this is −8.3 %.

In the leading formula the absolute error is largest where x(1−x) is largest. Its derivative 1 − 2x vanishes at x = 1/2, where the error is

−b/(4Δ) = −0.0297.

For a fully relaxed film A′ = 0, because a∥ = a⊥, and the leading formula is then exact within this model. The relative error behaves differently:

(x_L − x)/x ≈ −b(1−x)/Δ.

It is greatest in size for dilute alloys, where it tends to −b/Δ = −11.9 %, and it vanishes towards pure germanium.

The leading formula was also tested on calculated films with x from 0.1 to 0.9 in steps of 0.1 and R from 0 to 1 in steps of 0.25. It departed from the full error by at most 1.2 % of that formula's value.

**(e) How does neglecting b affect R? Distinguish the case in which a⊥ is measured from the case in which x is already known by other means.**

*Answer.* In the first case both constants are measured, and a₀ = A comes from elasticity. The composition law enters only through the choice of D. Write L = a₀ − a_Si. An error δx in composition changes L by A′ δx, so that

δR ≈ −R A′ δx/L.

To simplify A′, use the result of part (a) and the definition of R:

a⊥ − a∥ = (1 + D)(A − a∥) = (1 + D) L (1 − R).

Hence A′ = −D′ L(1 − R)/(1 + D), and

δR ≈ R(1 − R) [D′/(1 + D)] δx.

With D′ = −0.0170 at the root and δx = −0.0250,

δR ≈ 0.592 × 0.408 × (−0.0170/1.766) × (−0.0250) = 6 × 10⁻⁵.

This is negligible. The analyst reports the wrong alloy but the right relaxation.

In the second case x = 0.3002 is known, only a∥ is used, and the straight line supplies a₀ − a_Si = Δx. Then

R_L = (a∥ − a_Si)/(Δx) = R (a₀ − a_Si)/(Δx) = R [1 − b(1−x)/Δ].

The last step divides a₀ − a_Si = Δx − b x(1−x) by Δx. The result is R_L = 0.543 instead of 0.592, an error of −8.3 % relative to R. With both lattice constants measured, the bowing error thus falls almost entirely on x; with x and a∥ known, it falls on R.

**(f) Each lattice constant has an independent standard error of 2 × 10⁻⁵ nm. Is the bowing error visible above the resulting uncertainty in x? What is the uncertainty in R?**

*Answer.* Differentiate a₀(x) = A with the measured constants allowed to vary:

a₀′ dx = A′ dx + (da⊥ + D da∥)/(1 + D).

Therefore

∂x/∂a⊥ = 1/[(1 + D)(a₀′ − A′)] = 26.2 nm⁻¹
∂x/∂a∥ = D/[(1 + D)(a₀′ − A′)] = 20.1 nm⁻¹.

Independent errors add in quadrature:

σ_x = 2 × 10⁻⁵ × √(26.2² + 20.1²) = 0.0007.

The bowing error of 0.025 is nearly 40 times larger.

For R = (a∥ − a_Si)/L, with dL = a₀′ dx,

∂R/∂a⊥ = −(R a₀′/L) ∂x/∂a⊥ = −53.7 nm⁻¹
∂R/∂a∥ = [1 − R a₀′ ∂x/∂a∥]/L = 118.9 nm⁻¹.

This gives σ_R = 0.0026. Both derivatives contain 1/L, and L vanishes as x → 0. The relaxation of a very dilute film is therefore poorly determined, and at x = 0 it has no meaning.

**(g) Compare the model with a real buffer layer. Which neglected effects matter for these numbers?**

*Answer.* A germanium fraction near 0.3 is typical of SiGe buffer layers used as virtual substrates for strained silicon. R = 0.59 is low for that use, where nearly full relaxation is wanted; it describes a partly relaxed layer. Many such buffers are graded in composition. The analysis then applies to a uniform top layer if its diffraction peak can be separated from the rest.

Errors of 5 to 10 % in b and D limit the accuracy of x more than the assumed reading errors do. Raising b by 10 % shifts x by +0.0026. Raising D by 5 % shifts it by −0.0025, and since this lowers L by about 0.0025 × 0.0216 = 5 × 10⁻⁵ nm, it raises R by about 0.005. With errors of this size in b and D, the composition is known to a few thousandths, not to the last digit of the iteration. The end-member lattice constants must be known far better: a 5 % error in Δ would shift x by 0.015. Raising a_Ge by only 10⁻⁴ nm shifts x by −0.0014, and raising a_Si by 10⁻⁴ nm shifts x by −0.0033 and R by −0.007.

If only one in-plane direction is measured, and its constant lies 10⁻⁴ nm above the mean, x is too high by 0.0020. Averaging two perpendicular directions removes this error.

A relative change s of the unstrained lattice constant, from a cause other than composition, shifts the apparent composition by s a₀/(a₀′ − A′) ≈ 25 s. This is true even when the wafer restrains the in-plane constant, because part (a) returns the unstrained constant for any in-plane strain. A film 10 K warmer than the reference data has s ≈ 3.6 × 10⁻⁵ and appears richer in germanium by 0.0009. Boron at 10¹⁹ cm⁻³, with a rough contraction of s ≈ −5 × 10⁻⁵, makes it appear poorer by 0.0013. At this coefficient, ten times more boron would give about −0.013, half the bowing error, so heavily doped layers need a correction.

Linear elasticity omits terms of order e∥² ≈ 2 × 10⁻⁵. An estimate with rough third-order stiffnesses of silicon moves x by 0.00008. This small value comes from a near cancellation of the C₁₁₁ and C₁₁₂ terms, each worth about 0.0005 in x; changing these stiffnesses by 10 % keeps the shift within 0.0002, which is negligible for this film. The correction grows roughly as the square of the strain: with rough third-order stiffnesses interpolated between Si and Ge, it is about 0.002 for a coherent film with x = 0.5 and 0.008 for one with x = 0.9.

Thermal mismatch matters for the meaning of R. Suppose a film of this composition relaxes fully at the growth temperature and then cools by 600 K without further relaxation. It would contract more than silicon, by a strain of roughly 6 × 10⁻⁴, but the wafer holds it. Its in-plane constant at room temperature then exceeds a₀ by 6 × 10⁻⁴ a₀, and

R − 1 ≈ 6 × 10⁻⁴ × 0.5493/0.00625 ≈ 0.05.

A value of R slightly above 1 therefore need not come from a faulty measurement. The recovered x is unaffected, because part (a) holds for any in-plane strain, whatever its cause.

Finally, the film also strains the wafer. Take a film of thickness h = 200 nm on a wafer of thickness H = 500 µm, with equal biaxial moduli. The film force stretches the wafer by |e∥|h/H on average, and bending adds 3|e∥|h/H at the interface. The total, 4|e∥|h/H ≈ 7 × 10⁻⁶, enlarges the silicon constant to which R refers. Since ∂R/∂a_Si = −(1 − R)/L at fixed a₀ and a∥, R changes by −0.0003. This is well below its reading error. The shift is proportional to h/H, however: for a 2 µm film at the same strain it is about −0.0026, equal in size to the reading error.

The numerical output below lists the main results.

Calculated quantities

```
a_Si, a_Ge, bowing b (nm): 0.5431 0.5658 0.0027
delta = a_Ge - a_Si (nm): 0.0227
Si C11, C12, C44 (GPa): 165.8 63.9 79.6
Ge C11, C12, C44 (GPa): 128.5 48.3 67.1
D of Si, D of Ge: 0.7708 0.7518
input a_par, a_perp (nm): 0.5468 0.5513
pair constant A with D of Si (nm): 0.549341
x after rounds 1, 2, 3: 0.2999173 0.3002335 0.3002338
error factor per round A'/a0': 1.13e-03
slopes a0', A' at the root (nm): 0.02162 2.45e-05
D at the root: 0.76605; dD/dx: -0.01699
strain-free a0 (nm): 0.549348
composition x: 0.30023
relaxation R: 0.59218
x, R from energy minimization: 0.30023 0.59218
strains e_par, e_perp (percent): -0.4638 0.3553
x without bowing: 0.27522
bowing error in x, full: -0.02502
bowing error in x, -b x(1-x)/delta: -0.02499
relative bowing error in x (percent): -8.33
change of R without bowing: 5.78e-05
R from known x and linear law: 0.54290
largest bowing error, at x: -0.02974 0.50
grid: worst misfit of recovered x, R: 5e-15 3e-14
grid: worst relative fault of leading error: 0.0119
grid: largest change of R without bowing: 8.0e-05
dx/da_perp, dx/da_par (1/nm): 26.22 20.08
dR/da_perp, dR/da_par (1/nm): -53.73 118.89
reading error of each constant (nm): 2e-05
resulting error of x, R: 0.00066 0.00261
x shift, b larger by 10 percent: 0.00264
x shift, D larger by 5 percent: -0.00251
x shift, third-order elasticity: 0.000079
x shift, one azimuth 1e-04 nm above mean: 0.00201
x shift, film 10 K warmer than reference: 0.00091
x shift, boron 1e+19 cm^-3: -0.00127
R excess, full relaxation then cooling by 600 K: 0.0507
R shift, strained substrate (200 nm film, 500 um wafer): -2.6e-04
```
